# Why exchanging van der Pauw contact pairs cannot prove film uniformity: verification in Python

```python
"""Result under test: in a linear film at zero magnetic field the four-terminal
resistance R(AB,CD) = (V_D - V_C)/I, current in at A and out at B, equals
R(CD,AB) for ANY sheet conductivity sigma(x,y). Equality is no proof of uniformity.
The film is a disc of unit radius; conductivity is in units of e*n0*mobility.
Contacts are Gaussian in rim angle; a probe averages with the same profile.
Collocation gives a NON-symmetric matrix, so reciprocity is not built in.
With field: j = sxx*E - sxy*(z x E), and Hall resistivity rho_H = b/n,
where b = mobility*B and n is the density relative to n0."""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# rough typical values for monolayer MoS2 on oxidised silicon
density = 5e16            # m^-2
mobility = 30e-4          # m^2/Vs
radius = 10e-6            # m
oxide = 90e-9             # m
current = 1e-6            # A
temperature = 300.0       # K
field = 1.0               # T
contact_width = 0.12      # rms width, rad
depth, patch_width = 0.8, 0.35
patch_distance, patch_angle = 0.45, np.radians(20)
r_ref = 1 / (const.e * density * mobility)
A, B, C, D = 0, 2, 4, 6   # eight contacts, 45 degrees apart


class Disc:
    """Chebyshev (radius) times Fourier (angle) collocation on the unit disc."""

    def __init__(self, n_rad, n_ang):
        order = 2 * n_rad - 1
        index = np.arange(order + 1)
        x = np.cos(np.pi * index / order)
        c = np.ones(order + 1)
        c[0] = c[-1] = 2
        c *= (-1.0) ** index
        diff = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(order + 1))
        diff -= np.diag(diff.sum(axis=1))
        unit = np.eye(n_ang)
        half_turn = np.roll(unit, n_ang // 2, axis=1)

        def radial(matrix):
            near = matrix[:n_rad, :n_rad]
            far = matrix[:n_rad, ::-1][:, :n_rad]
            return np.kron(near, unit) + np.kron(far, half_turn)

        k = np.fft.fftfreq(n_ang, 1 / n_ang)
        k_odd = k.copy()
        k_odd[n_ang // 2] = 0
        spectrum = np.fft.fft(unit, axis=0)
        d1 = np.fft.ifft(1j * k_odd[:, None] * spectrum, axis=0).real
        d2 = np.fft.ifft(-k[:, None] ** 2 * spectrum, axis=0).real
        xr = x[:n_rad]
        angle = 2 * np.pi * np.arange(n_ang) / n_ang
        self.m = n_ang
        self.r = np.repeat(xr, n_ang)
        self.theta = np.tile(angle, n_rad)
        self.dr = radial(diff)
        self.dt = np.kron(np.diag(1 / xr), d1)      # (1/r) d/dtheta
        self.lap = (radial(diff @ diff) + self.dr / self.r[:, None]
                    + np.kron(np.diag(1 / xr ** 2), d2))
        # quadrature weights for integrals over the disc area
        kk = np.arange(n_rad)
        basis = np.cos(2 * np.outer(index[:n_rad], kk) * np.pi / order)
        moments = np.zeros(n_rad)
        moments[::2] = 0.5 / (1.0 - kk[::2] ** 2)
        weights = np.linalg.solve(basis.T, moments)
        self.area = np.repeat(weights, n_ang) * 2 * np.pi / n_ang
        places = np.arange(8) * np.pi / 4
        gap = (angle[None, :] - places[:, None] + np.pi) % (2 * np.pi) - np.pi
        profile = np.exp(-gap ** 2 / (2 * contact_width ** 2))
        self.probe = profile / profile.sum(axis=1, keepdims=True)

    def solve(self, sxx, sxy):
        """Potentials for unit current into each contact, and probe readings.
        A uniform rim current balances each source and cancels in pairs."""
        m, size = self.m, self.r.size
        radial_term = self.dr @ sxx - self.dt @ sxy
        angular_term = self.dt @ sxx + self.dr @ sxy
        matrix = np.zeros((size + 1, size + 1))
        matrix[:size, :size] = (sxx[:, None] * self.lap
                                + radial_term[:, None] * self.dr
                                + angular_term[:, None] * self.dt)
        matrix[:m, :size] = (sxx[:m, None] * self.dr[:m]
                             + sxy[:m, None] * self.dt[:m])
        matrix[:m, size] = 1
        matrix[size, :m] = 1
        rhs = np.zeros((size + 1, 8))
        rhs[:m] = self.probe.T * m / (2 * np.pi)
        # equal row scales keep rounding errors small in the elimination
        scale = np.maximum(matrix.max(axis=1), -matrix.min(axis=1))[:, None]
        matrix /= scale
        potential = np.linalg.solve(matrix, rhs / scale)[:size]
        return potential, self.probe @ potential[:m]

    def patch(self, distance):
        """Relative density (or mobility) with a smooth poor patch."""
        dx = self.r * np.cos(self.theta) - distance * np.cos(patch_angle)
        dy = self.r * np.sin(self.theta) - distance * np.sin(patch_angle)
        return 1 - depth * np.exp(-(dx ** 2 + dy ** 2) / (2 * patch_width ** 2))


def reading(z, source, sink, low, high):
    return z[high, source] - z[high, sink] - z[low, source] + z[low, sink]


def mismatch(z):
    one = reading(z, A, B, C, D) / reading(z, C, D, A, B) - 1
    two = reading(z, B, C, D, A) / reading(z, D, A, B, C) - 1
    return max(abs(one), abs(two))


def van_der_pauw(r1, r2):
    def relation(rs):
        return np.exp(-np.pi * r1 / rs) + np.exp(-np.pi * r2 / rs) - 1
    return brentq(relation, 0.01 * (r1 + r2), 1000 * (r1 + r2), xtol=1e-13)


def sheet(z, a, b, c, d):
    return van_der_pauw(reading(z, a, b, c, d), reading(z, b, c, d, a))


# --- zero field: coarse meshes violate reciprocity, refinement restores it
mesh_sizes = [(4, 16), (9, 32), (18, 64), (22, 80), (30, 88)]
mesh_gaps, mesh_r1 = [], []
for n_rad, n_ang in mesh_sizes:
    disc = Disc(n_rad, n_ang)
    film = disc.patch(patch_distance)
    pot_film, z_film = disc.solve(film, 0 * disc.r)
    mesh_gaps.append(mismatch(z_film))
    mesh_r1.append(reading(z_film, A, B, C, D))
# the last and finest mesh serves from here on
zero = 0 * disc.r
noise = mesh_gaps[-1]
r1, r2 = reading(z_film, A, B, C, D), reading(z_film, B, C, D, A)
r3 = reading(z_film, A, C, B, D)
mesh_shift = abs(mesh_r1[-2] / mesh_r1[-1] - 1)
assert noise < 1e-6, mesh_gaps
assert mesh_gaps[1] > 10 * noise, mesh_gaps
assert all(a > b for a, b in zip(mesh_gaps, mesh_gaps[1:])), mesh_gaps
assert mesh_shift < 1e-4, mesh_shift
assert abs(r3 - (r1 - r2)) < 1e-6 * r1, (r1, r2, r3)
assert r1 > 0 and r2 > 0 and abs(r1 / r2 - 1) > 1e-3, (r1, r2)

# --- uniform control and concentric patch, against separate radial equations
z_flat = disc.solve(zero + 1, zero)[1]
centred = disc.patch(0.0)
z_centred = disc.solve(centred, zero)[1]
modes = np.arange(1, 61)


def modal_reading(admittance):
    def mutual(gap):
        damping = np.exp(-(modes * contact_width) ** 2)
        return np.sum(damping * np.cos(modes * gap) / (np.pi * admittance))
    return 2 * (mutual(np.pi / 2) - mutual(np.pi))


def riccati(log_r, y):
    s = 1 - depth * np.exp(-np.exp(2 * log_r) / (2 * patch_width ** 2))
    return s * modes ** 2 - y ** 2 / s


radial = solve_ivp(riccati, (np.log(1e-3), 0.0), (1 - depth) * modes,
                   method="DOP853", rtol=1e-9, atol=1e-11)
assert radial.success
r_flat = reading(z_flat, A, B, C, D)
r_centred = reading(z_centred, A, B, C, D)
r_centred_modal = modal_reading(radial.y[:, -1])
assert abs(r_flat / modal_reading(modes) - 1) < 1e-6, (r_flat, modal_reading(modes))
assert abs(r_centred / r_centred_modal - 1) < 1e-5, (r_centred, r_centred_modal)
assert abs(r_centred / reading(z_centred, B, C, D, A) - 1) < 1e-6
assert mismatch(z_centred) < 1e-6, mismatch(z_centred)
rs_flat, rs_flat_crowded = sheet(z_flat, A, B, C, D), sheet(z_flat, 0, 1, 2, 3)
rs_cent, rs_cent_crowded = sheet(z_centred, A, B, C, D), sheet(z_centred, 0, 1, 2, 3)
assert abs(rs_flat - 1) < 0.03, rs_flat
assert abs(rs_cent / rs_flat - 1) > 0.1, (rs_cent, rs_flat)
assert abs(np.log(rs_cent_crowded / rs_cent)) > 2 * abs(np.log(rs_flat_crowded / rs_flat))

# --- a uniform disc with moved point contacts gives the same readings
rs_film = van_der_pauw(r1, r2)
twin_angle = 2 * np.arccos(np.exp(-np.pi * r1 / (2 * rs_film)))
places = [0.0, twin_angle, np.pi, np.pi + twin_angle]
n_sum = np.arange(1, 400001)
z_twin = np.zeros((4, 4))
for i in range(4):
    for j in range(4):
        if i != j:
            terms = np.cos(n_sum * (places[i] - places[j])) / n_sum
            z_twin[i, j] = rs_film * terms.sum() / np.pi
twin1, twin2 = reading(z_twin, 0, 1, 2, 3), reading(z_twin, 1, 2, 3, 0)
assert abs(twin1 / r1 - 1) < 1e-4 and abs(twin2 / r2 - 1) < 1e-4

# --- magnetic field: density patch, then mobility patch
b = mobility * field
sxx, sxy = film / (1 + b * b), film * b / (1 + b * b)
pot_b, z_plus = disc.solve(sxx, sxy)
z_minus = disc.solve(sxx, -sxy)[1]


def current_density(source, sink):
    v = pot_b[:, source] - pot_b[:, sink]
    v_r, v_t = disc.dr @ v, disc.dt @ v
    return -sxx * v_r - sxy * v_t, -sxx * v_t + sxy * v_r


j1r, j1t = current_density(A, B)
j2r, j2t = current_density(C, D)
hall_integral = 2 * np.sum(disc.area * (b / film) * (j1r * j2t - j1t * j2r))
hall_gap = reading(z_plus, C, D, A, B) - reading(z_plus, A, B, C, D)
reversal_gap = abs(reading(z_plus, A, B, C, D) / reading(z_minus, C, D, A, B) - 1)
assert abs(hall_gap) > 100 * noise * r1, (hall_gap, noise)
assert abs(hall_gap - hall_integral) < 1e-3 * abs(hall_gap), (hall_gap, hall_integral)
assert reversal_gap < 1e-6, reversal_gap
rho = 1 / film
z_mob = disc.solve(rho / (rho ** 2 + b ** 2), b / (rho ** 2 + b ** 2))[1]
diagonal_gap = abs(reading(z_mob, A, C, B, D) - reading(z_mob, B, D, A, C))
assert mismatch(z_mob) < 1e-6, mismatch(z_mob)
assert abs(diagonal_gap / (2 * b) - 1) < 1e-3, (diagonal_gap, 2 * b)

# --- nonlinearity: channel potential changes the density through the oxide
capacitance = 3.9 * const.epsilon_0 / oxide


def self_gated(source, sink, low, high):
    pot, z = pot_film, z_film
    for _ in range(2):
        volts = current * r_ref * (pot[:, source] - pot[:, sink])
        ground = current * r_ref * (z[sink, source] - z[sink, sink])
        change = capacitance * (volts - ground) / (const.e * density)
        pot, z = disc.solve(film - change, zero)
    return reading(z, source, sink, low, high)


gate_gap = abs(self_gated(A, B, C, D) / self_gated(C, D, A, B) - 1)
assert gate_gap > 10 * noise, (gate_gap, noise)

# --- sizes of other neglected effects (rough typical inputs)
seebeck, contact_dt = 3e-4, 0.1            # V/K, K
oxide_heat, meter, stray = 1.4, 1e10, 5e-5  # W/mK, ohm, T
drop = reading(z_film, A, B, B, A) * r_ref
heating = current ** 2 * drop * oxide / (oxide_heat * np.pi * radius ** 2)
mass = 0.5 * const.m_e
free_path = (mobility * mass / const.e) * np.sqrt(2 * const.k * temperature / mass)
mean_sigma = np.sum(disc.area * film) / np.sum(disc.area)
kohm = r_ref / 1e3


def show(label, value, unit, form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Density outside patch", density / 1e4, "cm^-2", ".2e")
show("Mobility", mobility * 1e4, "cm2/Vs", ".1f")
show("Disc radius", radius * 1e6, "um", ".1f")
show("Oxide thickness", oxide * 1e9, "nm", ".0f")
show("Current", current * 1e6, "uA", ".1f")
show("Temperature", temperature, "K", ".0f")
show("Rms contact width along rim", contact_width * radius * 1e6, "um", ".2f")
show("Density reduction at patch centre", 100 * depth, "%", ".0f")
show("Rms patch width", patch_width * radius * 1e6, "um", ".2f")
show("Off-centre patch distance from centre", patch_distance * radius * 1e6, "um", ".2f")
show("Off-centre patch direction from contact A", np.degrees(patch_angle), "deg", ".0f")
show("Sheet resistance outside patch", kohm, "kohm")
show("Sheet resistance at patch centre", kohm / (1 - depth), "kohm")
show("Off-centre: 1/(area-mean sheet conductivity)", kohm / mean_sigma, "kohm")
show("Off-centre: R(AB,CD)", r1 * kohm, "kohm", ".6f")
show("Off-centre: R(CD,AB)", reading(z_film, C, D, A, B) * kohm, "kohm", ".6f")
show("Off-centre: R(BC,DA)", r2 * kohm, "kohm", ".6f")
show("Off-centre: R(DA,BC)", reading(z_film, D, A, B, C) * kohm, "kohm", ".6f")
show("Off-centre: R(AC,BD)", r3 * kohm, "kohm", ".6f")
show("Off-centre: van der Pauw sheet resistance", rs_film * kohm, "kohm")
for (n_rad, n_ang), gap in zip(mesh_sizes, mesh_gaps):
    show(f"Relative exchange mismatch, {n_rad} radii x {n_ang} angles", gap, "", ".1e")
show("Relative shift of R(AB,CD), last two meshes", mesh_shift, "", ".1e")
show("Uniform twin: contact angle A to B", np.degrees(twin_angle), "deg", ".2f")
show("Uniform twin: R(AB,CD)", twin1 * kohm, "kohm")
show("Uniform twin: R(BC,DA)", twin2 * kohm, "kohm")
show("Centred patch: R(AB,CD)", r_centred * kohm, "kohm", ".6f")
show("Centred patch: R(CD,AB)", reading(z_centred, C, D, A, B) * kohm, "kohm", ".6f")
show("Centred patch: R(BC,DA)", reading(z_centred, B, C, D, A) * kohm, "kohm", ".6f")
show("Centred patch: van der Pauw, contacts 90 deg apart", rs_cent * kohm, "kohm")
show("Centred patch: van der Pauw, contacts 45 deg apart", rs_cent_crowded * kohm, "kohm")
show("Uniform film: R(AB,CD)", r_flat * kohm, "kohm")
show("Uniform film: van der Pauw, contacts 90 deg apart", rs_flat * kohm, "kohm")
show("Uniform film: van der Pauw, contacts 45 deg apart", rs_flat_crowded * kohm, "kohm")
show("Magnetic field", field, "T", ".1f")
show("Density patch in field: R(CD,AB)-R(AB,CD)", hall_gap * r_ref, "ohm", ".3f")
show("Same difference from area integral", hall_integral * r_ref, "ohm", ".3f")
show("Mobility patch in field: relative neighbour mismatch", mismatch(z_mob), "", ".1e")
show("Mobility patch in field: diagonal difference", diagonal_gap * r_ref, "ohm", ".3f")
show("Twice the uniform Hall resistance", 2 * b * r_ref, "ohm", ".3f")
show("Self-gating, no contact resistance: exchange mismatch", 100 * gate_gap, "%", ".4f")
show("Stray field assumed", stray * 1e3, "mT", ".3f")
show("Stray field: neighbour exchange mismatch, scaled linearly",
     100 * abs(hall_gap) / r1 * stray / field, "%", ".1e")
show("Seebeck coefficient assumed", seebeck * 1e3, "mV/K", ".2f")
show("Contact temperature difference assumed", contact_dt, "K", ".2f")
show("Thermovoltage / signal, before current reversal",
     100 * seebeck * contact_dt / (current * r1 * r_ref), "%", ".3f")
show("Film resistance between current contacts A and B", drop / 1e3, "kohm", ".2f")
show("Mean Joule heating across oxide", heating, "K", ".1e")
show("Voltmeter input resistance assumed", meter / 1e9, "Gohm", ".0f")
show("Voltmeter loading, film resistance / input resistance", drop / meter, "", ".1e")
show("Nominal thermal mean free path (mass 0.5 electron masses)", free_path * 1e9, "nm", ".2f")
print("no test failed")
```

Printed output:

```
Density outside patch: 5.00e+12 cm^-2
Mobility: 30.0 cm2/Vs
Disc radius: 10.0 um
Oxide thickness: 90 nm
Current: 1.0 uA
Temperature: 300 K
Rms contact width along rim: 1.20 um
Density reduction at patch centre: 80 %
Rms patch width: 3.50 um
Off-centre patch distance from centre: 4.50 um
Off-centre patch direction from contact A: 20 deg
Sheet resistance outside patch: 41.6101 kohm
Sheet resistance at patch centre: 208.0503 kohm
Off-centre: 1/(area-mean sheet conductivity): 50.5710 kohm
Off-centre: R(AB,CD): 14.266137 kohm
Off-centre: R(CD,AB): 14.266137 kohm
Off-centre: R(BC,DA): 11.805576 kohm
Off-centre: R(DA,BC): 11.805576 kohm
Off-centre: R(AC,BD): 2.460561 kohm
Off-centre: van der Pauw sheet resistance: 58.9004 kohm
Relative exchange mismatch, 4 radii x 16 angles: 1.3e-01
Relative exchange mismatch, 9 radii x 32 angles: 1.5e-03
Relative exchange mismatch, 18 radii x 64 angles: 3.3e-05
Relative exchange mismatch, 22 radii x 80 angles: 2.6e-06
Relative exchange mismatch, 30 radii x 88 angles: 1.1e-08
Relative shift of R(AB,CD), last two meshes: 2.8e-06
Uniform twin: contact angle A to B: 93.76 deg
Uniform twin: R(AB,CD): 14.2660 kohm
Uniform twin: R(BC,DA): 11.8055 kohm
Centred patch: R(AB,CD): 14.670701 kohm
Centred patch: R(CD,AB): 14.670701 kohm
Centred patch: R(BC,DA): 14.670701 kohm
Centred patch: van der Pauw, contacts 90 deg apart: 66.4929 kohm
Centred patch: van der Pauw, contacts 45 deg apart: 55.5980 kohm
Uniform film: R(AB,CD): 9.2785 kohm
Uniform film: van der Pauw, contacts 90 deg apart: 42.0537 kohm
Uniform film: van der Pauw, contacts 45 deg apart: 43.1743 kohm
Magnetic field: 1.0 T
Density patch in field: R(CD,AB)-R(AB,CD): 11.654 ohm
Same difference from area integral: 11.654 ohm
Mobility patch in field: relative neighbour mismatch: 1.1e-08
Mobility patch in field: diagonal difference: 249.660 ohm
Twice the uniform Hall resistance: 249.660 ohm
Self-gating, no contact resistance: exchange mismatch: 0.0656 %
Stray field assumed: 0.050 mT
Stray field: neighbour exchange mismatch, scaled linearly: 4.1e-06 %
Seebeck coefficient assumed: 0.30 mV/K
Contact temperature difference assumed: 0.10 K
Thermovoltage / signal, before current reversal: 0.210 %
Film resistance between current contacts A and B: 101.77 kohm
Mean Joule heating across oxide: 2.1e-05 K
Voltmeter input resistance assumed: 10 Gohm
Voltmeter loading, film resistance / input resistance: 1.0e-05
Nominal thermal mean free path (mass 0.5 electron masses): 1.15 nm
no test failed
```
